\section*{Occupied-state mixing cancels from the first-order density in the Sternheimer equation, part 2}

A linear-response calculation of the permittivity of a gate oxide needs the first-order change of the electron density. The unperturbed Kohn--Sham Hamiltonian $H$ has orthonormal orbitals, $H\psi_n=\varepsilon_n\psi_n$. Labels $m,n$ run over occupied orbitals and $c$ over empty ones. There is no spin polarization or spin--orbit coupling, and each occupied spatial orbital holds two electrons. The gap $E_g$ separates the highest occupied level from the lowest empty one. The projectors are $P_v=\sum_n|\psi_n\rangle\langle\psi_n|$ and $P_c=1-P_v$.

The perturbed Hamiltonian is $H+\lambda V^{(1)}+O(\lambda^2)$, with $\lambda$ real and $V^{(1)}$ the static, Hermitian total first-order potential. A superscript $(1)$ denotes the coefficient of $\lambda$, and $V_{mn}=\langle\psi_m|V^{(1)}|\psi_n\rangle$, with $V_{cn}$ defined likewise. For distinct occupied levels, the first-order orbital splits into occupied mixing and a conduction part:
\begin{equation}
\psi_n^{(1)}=\sum_m c_{mn}\psi_m+\Delta\psi_n,\qquad
c_{mn}=\langle\psi_m|\psi_n^{(1)}\rangle,\qquad
\Delta\psi_n=P_c\psi_n^{(1)} .
\label{eq:split}
\end{equation}
For $m\ne n$,
\begin{equation}
c_{mn}=\frac{V_{mn}}{\varepsilon_n-\varepsilon_m}.
\label{eq:cmn}
\end{equation}
The mixing density of a single orbital,
\begin{equation}
n^{(1)}_{{\rm mix},n}=4\,{\rm Re}\sum_m c_{mn}\psi_n^*\psi_m ,
\label{eq:single}
\end{equation}
is in general not zero, but at equal occupations the sum over all occupied orbitals vanishes. What remains is
\begin{equation}
n^{(1)}(\mathbf r)=4\,{\rm Re}\sum_n\psi_n^*(\mathbf r)\,\Delta\psi_n(\mathbf r).
\label{eq:main}
\end{equation}
The conduction part obeys
\begin{equation}
(H-\varepsilon_n)\Delta\psi_n=-P_cV^{(1)}\psi_n .
\label{eq:sternc}
\end{equation}
The last two equations also hold for degenerate occupied levels, where the formula for $c_{mn}$ can fail. The cancellation does not require time-reversal symmetry.

A small numerical test from the first half is used again below. It is a 12-site Hermitian matrix with randomly drawn complex eigenvectors and no time-reversal symmetry. Five occupied levels are evenly spaced from $-3$ to $-2$, and seven empty ones from 2 to 4, in arbitrary energy units.

\section{Solving for the conduction part, with a dielectric example}

\subsection{Symbols and results carried over}

The occupied orbitals $\psi_n$, with energies $\varepsilon_n$, each hold two electrons; $P_v$ projects on them, and $P_c=1-P_v$. The total first-order potential is $V^{(1)}$, and $E_g$ is the gap. For a Hermitian $V^{(1)}$ the first-order density is $n^{(1)}=4\,{\rm Re}\sum_n\psi_n^*\Delta\psi_n$, where $\Delta\psi_n$ lies in the empty space and obeys $(H-\varepsilon_n)\Delta\psi_n=-P_cV^{(1)}\psi_n$. The omitted coefficients between occupied states are $c_{mn}=V_{mn}/(\varepsilon_n-\varepsilon_m)$.

\subsection{A linear system that is safe to solve}

On the whole space, $H-\varepsilon_n$ has a zero eigenvalue and, unless $\varepsilon_n$ is the lowest level, negative ones as well, all from the occupied states. An iterative solver that requires a positive operator then has no guarantee of success. Conjugate gradients without a preconditioner can still work, because the right-hand side lies in the empty space and, apart from rounding, the iteration stays there. A preconditioner can bring in occupied components, and with them directions in which the operator is negative. Adding a multiple of $P_v$ removes the negative directions; occupied components may still appear in the iterates, but they vanish at convergence:
\begin{equation}
(H-\varepsilon_n+\alpha P_v)\Delta\psi_n=-P_cV^{(1)}\psi_n .
\label{eq:solve}
\end{equation}
Since $P_v$ commutes with $H$, the eigenvalues of the operator are
\begin{equation}
\varepsilon_c-\varepsilon_n\ge E_g\ \text{(empty)},\qquad
\varepsilon_m-\varepsilon_n+\alpha\ge\alpha-W\ \text{(occupied)},
\end{equation}
where $W$ is the energy from the lowest to the highest occupied level. For $\alpha>W$ the operator is positive definite. The choice $\alpha=W+E_g$ keeps all eigenvalues at or above $E_g$.

The added term does not alter the solution. The inner product of Eq.~\eqref{eq:solve} with $\psi_m$ is
\begin{equation}
(\varepsilon_m-\varepsilon_n+\alpha)\langle\psi_m|\Delta\psi_n\rangle=0 .
\end{equation}
The bracket is positive, so $\Delta\psi_n$ has no occupied component, $\alpha P_v\Delta\psi_n=0$, and the result does not depend on $\alpha$. Expanding in empty states gives the equivalent sum
\begin{equation}
\Delta\psi_n=\sum_c\psi_c\frac{V_{cn}}{\varepsilon_n-\varepsilon_c},
\end{equation}
whose denominators are at least $E_g$ in magnitude. Equation~\eqref{eq:solve} yields this sum without computing any empty state.

\subsection{Where time reversal helps}

Crystal codes use complex perturbations $w(\mathbf r)=e^{i\mathbf q\cdot\mathbf r}w_{\mathbf q}(\mathbf r)$, with $w_{\mathbf q}$ periodic in the lattice. The response to $w$ is defined by linearity as the response to ${\rm Re}\,w$ plus $i$ times the response to ${\rm Im}\,w$. Because $\Delta\psi_n$ is linear in the potential,
\begin{align}
\Delta\psi_n(w)&=\Delta\psi_n({\rm Re}\,w)+i\,\Delta\psi_n({\rm Im}\,w),\\
\Delta\psi_n(w^*)^*&=\Delta\psi_n({\rm Re}\,w)^*+i\,\Delta\psi_n({\rm Im}\,w)^*,
\end{align}
and therefore
\begin{equation}
n^{(1)}[w]=2\sum_n\left[\psi_n^*\Delta\psi_n(w)+\psi_n\Delta\psi_n(w^*)^*\right].
\label{eq:two}
\end{equation}
This needs two solutions per orbital, one for $w$ and one for $w^*$.

Without spin--orbit coupling, time-reversal symmetry means that $H$ is real in position space. Then $\psi_n^*$ is an eigenfunction with the same energy $\varepsilon_n$, and $P_v$ is real. The complex conjugate of Eq.~\eqref{eq:solve} for $w^*$ reads
\begin{equation}
(H-\varepsilon_n+\alpha P_v)\,\Delta\psi_n(w^*)^*=-P_c\,w\,\psi_n^* .
\end{equation}
So $\Delta\psi_n(w^*)^*$ is the response of the orbital $\phi_n=\psi_n^*$ to $w$, and the second sum in Eq.~\eqref{eq:two} is $\sum_n\phi_n^*\Delta\phi_n(w)$. The $\phi_n$ span the same occupied levels as the $\psi_n$. Within one level the response is a fixed linear operator acting on the orbital, so the sum is unchanged by a unitary change of basis. The two sums are equal, and
\begin{equation}
n^{(1)}[w]=4\sum_n\psi_n^*\Delta\psi_n(w).
\label{eq:one}
\end{equation}
In a crystal $\psi_{v\mathbf k}^*$ has wavevector $-\mathbf k$, so the sampled set must contain $-\mathbf k$ with every $\mathbf k$. With periodic parts $u_{v\mathbf k}$ normalized in one cell and $N_k$ sampled points, the equations to code are
\begin{align}
\left(H_{\mathbf k+\mathbf q}-\varepsilon_{v\mathbf k}+\alpha P_v^{\mathbf k+\mathbf q}\right)\Delta u_{v\mathbf k}
&=-P_c^{\mathbf k+\mathbf q}\,w_{\mathbf q}\,u_{v\mathbf k},\\
n^{(1)}_{\mathbf q}&=\frac{4}{N_k}\sum_{v\mathbf k}u_{v\mathbf k}^*\,\Delta u_{v\mathbf k}.
\end{align}
Here $H_{\mathbf k}=e^{-i\mathbf k\cdot\mathbf r}He^{i\mathbf k\cdot\mathbf r}$. The projectors are taken at $\mathbf k+\mathbf q$, because the perturbation adds $\mathbf q$ to the wavevector.

Without time reversal Eq.~\eqref{eq:one} is in general wrong. For the 12-site random complex matrix of the first half and $w=e^{2\pi is/12}$ at site $s$, its error is 0.048 of the largest modulus of the density response. Equation~\eqref{eq:two} remains valid there.

\subsection{Closing the self-consistent loop}

The total potential contains the response of the electrons. With the Hartree term $v_{\rm H}$ alone, which is the random-phase approximation,
\begin{equation}
V^{(1)}=V_{\rm ext}+v_{\rm H}n^{(1)},\qquad
(v_{\rm H}n)(\mathbf G)=\frac{e^2}{\varepsilon_0G^2}\,n(\mathbf G).
\label{eq:scf}
\end{equation}
Potentials here are electron energies, so added electrons raise $V^{(1)}$. The loop needs $n^{(1)}$, which needs $\Delta\psi_n$; the coefficients $c_{mn}$ enter nowhere. One cycle solves Eq.~\eqref{eq:solve} for each orbital, forms the density, and updates $V^{(1)}$ with damping. At the end,
\begin{equation}
\epsilon=\frac{V_{\rm ext}(q)}{V^{(1)}(q)}
\end{equation}
is the electronic permittivity at wavevector $q$, relative to vacuum.

\subsection{Worked example: a model oxide}

Parallel chains with period $a=0.5$ nm run along $x$. Each fills a cross-section $A=0.06$ nm$^2$, over which its charge is spread evenly. With $g=2\pi/a$, the unperturbed potential is
\begin{equation}
U(x)=2v_1\cos gx+2v_2\cos(2gx+\varphi),
\end{equation}
with $v_1=1.0$ eV, $v_2=2.8$ eV, $\varphi=0.7$ rad and the free electron mass. The periodic length $L=4$ nm holds 8 cells. Two filled bands give 16 orbitals with 32 electrons, and a mean density of $32/(4\times0.06)=133$ nm$^{-3}$. Diagonalization in 121 plane waves gives $E_g=5.615$ eV and $W=3.949$ eV, so $\alpha=3.949+5.615=9.564$ eV.

The applied potential is $V_0\cos(2\pi x/L)$ with an unscreened peak field $F_0=5$ MV/cm $=0.5$ V/nm:
\begin{equation}
V_0=\frac{eF_0L}{2\pi}=\frac{0.5\times4}{2\pi}\ \text{eV}=0.318\ \text{eV}.
\end{equation}
The self-consistent solution gives $\epsilon=4.03$ at this wavelength of 4 nm. At this wavelength the screened field has a peak of $5/4.03=1.24$ MV/cm, and the screened potential an amplitude of $0.318/4.03=0.079$ eV. These values describe the component at the applied wavelength. The total potential also has components that vary within a cell, the local fields, and with them the first-order field peaks at about 2.6 MV/cm. A separate calculation used no perturbation theory: the Hamiltonian was diagonalized self-consistently in $\pm2\%$ of the applied potential, and the difference was divided by the step. Its permittivity is also 4.03, and its density differs from $n^{(1)}$ by at most $9\times10^{-7}$ of the peak of $n^{(1)}$.

For the full applied potential, the parts of the first-order orbitals are as follows.
\begin{center}
\begin{tabular}{lcc}
 & occupied & conduction\\
\hline
norm, highest orbital & 0.202 & 0.00195\\
squared norm, all orbitals & 1.77 & $1.0\times10^{-5}$\\
peak density, highest orbital (nm$^{-3}$) & 11.97 & 0.050\\
peak density, all orbitals (nm$^{-3}$) & $4\times10^{-14}$ & 0.162
\end{tabular}
\end{center}
Nearly all of the first-order change of the orbitals is mixing, and it contributes nothing to the density beyond rounding. The mixing density of the highest orbital alone is $11.97/0.162\approx74$ times the peak of the true response. If 1\% of it failed to cancel, because the occupied parts had been solved inaccurately, the error would be 0.12 nm$^{-3}$, comparable with the response itself. Projection removes this risk.

The imbalance grows with wavelength. For a fixed screened field $F$, the potential amplitude is $eF/q$. Two states of one band at $k$ and $k+q$ have nearly equal periodic parts, so their coupling tends to $eF/2q$. Their energies differ by about $\hbar|v|q$, where $v$ is the band velocity, or by $\hbar^2q^2/2m^*$ at a band maximum of mass $m^*$. Hence
\begin{equation}
|c|\approx\frac{eF}{2\hbar|v|q^2},\qquad
|c|\approx\frac{eFm^*}{\hbar^2q^3}\ \text{(band maximum)}.
\end{equation}
Periodic parts of different bands are orthogonal at $q=0$, so their overlap is of order $q$. This cancels the $1/q$ of the potential, and the conduction part stays finite.

A wave of length 2 nm shows the degenerate case. With the same amplitude of 0.318 eV, now held fixed without screening, it couples occupied states at $k$ and $-k$ and splits four such pairs, the most strongly coupled one by 0.316 eV. The formula for $c_{mn}$ then divides by zero. The conduction-projected density still agrees with central differences at $\pm1\%$ of this potential, to $4\times10^{-8}$ of its peak.

\subsection{Comparison with a real gate oxide}

The gap lies in the range of hafnium dioxide, between 5 and 6 eV, and the screened field is of the same order as the few MV/cm found in a gate stack. The electronic permittivity of hafnium dioxide is roughly 4 to 5 at long wavelength. The model's 4.03, computed at a wavelength of 4 nm, is no prediction of that value, because $A$ was chosen freely and sets the strength of the screening. The electron density is far from typical: the oxygen $2p$ bands of the real oxide hold 12 electrons in roughly 0.035 nm$^3$, about 340 nm$^{-3}$. Of the assumptions estimated here, that of fixed ions matters most. In a static field $F$, a polar mode of effective charge $Ze$, reduced mass $\mu$ and transverse frequency $\omega$ is displaced by $ZeF/\mu\omega^2$. Dividing the dipole per cell volume $\Omega$ by $\varepsilon_0F$ gives
\begin{equation}
\epsilon_{\rm lat}=\frac{Z^2e^2}{\varepsilon_0\Omega\mu\omega^2}.
\end{equation}
The rough oxide values $Z=5$, $\mu=27$ u, $\hbar\omega=35$ meV and $\Omega=0.035$ nm$^3$ give 16. The static permittivity would rise from 4 to about 20, a factor of five. A design value for slow gate voltages must include this part.

The other effects estimated here are smaller for these numbers.
\begin{itemize}
\item \emph{Exchange.} Adding the local-density exchange kernel, with the unperturbed potential held fixed, raises $\epsilon$ from 4.03 to 4.39, or 9\%. Correlation is left out. Here $\epsilon$ is the ratio of $V_{\rm ext}$ to $V_{\rm ext}+v_{\rm H}n^{(1)}$, without the exchange potential.
\item \emph{Nonlinearity.} Self-consistent diagonalization at the full applied potential departs from the linear density by up to about 0.4\% of the peak of $n^{(1)}$.
\item \emph{Tunnelling across the gap.} In a uniform field $F$ the semiclassical probability is $\exp[-(2/eF)\int\kappa\,dE]$, with the integral taken across the gap. The decay constant $\kappa(E)$ follows from the transfer matrix of one period. At 1.24 MV/cm the exponent is $-210$; it scales as $1/F$ and is $-52$ at 5 MV/cm. Leakage from electrodes or through defects is a different process, which the model does not contain.
\item \emph{Temperature.} At 358 K the factor $\exp(-E_g/2k_{\rm B}T)$ is about $3\times10^{-40}$, so thermal excitation across the gap does not disturb the equal occupations.
\end{itemize}
